# The asymptotic bound-state model and the broad 6Li Feshbach resonance: a program that tests the result

```python
"""Asymptotic bound-state model (ABM) for two 6Li atoms, s wave, M = 0.
Result under test: a Feshbach resonance lies at the field B where an
eigenvalue of
   H = level energies + (radial overlaps) x (hyperfine + Zeeman)
equals the energy of two free atoms, if the radial levels have zero slope at
a radius R outside the interaction, where closed channels have decayed.
The virtual triplet state is then a level.
The check integrates the coupled radial equations without any levels.
Symbols: a_S, a_T singlet/triplet scattering lengths; C6 dispersion constant;
sigma zero of the potential -C6/r^6 (1 - (sigma/r)^6), cut off beyond R.
Units: MHz (energy/h), gauss, bohr. Radial energies k^2 are in bohr^-2.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq

# Rounded literature inputs for 6Li
A_HF = 152.14          # MHz, hyperfine constant of the ground state
G_NUC = 0.822          # nuclear g factor
MASS_U = 6.01512       # atomic mass in u
C6 = 1393.0            # hartree bohr^6
A_SINGLET, A_TRIPLET = 45.2, -2140.0   # bohr

PC = sc.physical_constants
MASS = MASS_U * sc.atomic_mass
BETA4 = MASS / sc.m_e * C6
UNIT = sc.hbar**2 / (MASS * PC['Bohr radius'][0]**2) / sc.h / 1e6
MU_B = PC['Bohr magneton in Hz/T'][0] / 1e10
MU_N = PC['nuclear magneton in MHz/T'][0] / 1e4
G_E = abs(PC['electron g factor'][0])
R_IN, STEP = 7.5, 0.05


# ---------- spin part ----------
def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)]


S_OP = [np.kron(o, np.eye(3)) for o in spin_matrices(0.5)]
I_OP = [np.kron(np.eye(2), o) for o in spin_matrices(1)]


def atom(B):
    h = A_HF * sum(s @ i for s, i in zip(S_OP, I_OP))
    return (h + G_E * MU_B * B * S_OP[2] - G_NUC * MU_N * B * I_OP[2]).real


m_atom = np.diag(S_OP[2] + I_OP[2]).real
columns = []
for p in range(6):
    for q in range(p + 1, 6):
        if abs(m_atom[p] + m_atom[q]) < 1e-9:
            v = np.zeros(36)
            v[6 * p + q], v[6 * q + p] = np.sqrt(0.5), -np.sqrt(0.5)
            columns.append(v)
D = np.array(columns).T
s1s2 = sum(np.kron(s, s) for s in S_OP).real
s1s2_values, mix = np.linalg.eigh(D.T @ s1s2 @ D)
PAIR = D @ mix          # two singlets first, then three triplets
assert np.allclose(s1s2_values, [-0.75, -0.75, 0.25, 0.25, 0.25])


def pair_spin(B):
    h = atom(B)
    return PAIR.T @ (np.kron(h, np.eye(6)) + np.kron(np.eye(6), h)) @ PAIR


def threshold(B):
    return np.linalg.eigvalsh(atom(B))[:2].sum()


for B in (300.0, 800.0, 1500.0):
    assert abs(np.linalg.eigvalsh(pair_spin(B))[0] - threshold(B)) < 1e-7


# ---------- radial part ----------
def well(r, sigma):
    return BETA4 * (sigma**6 / r**12 - 1 / r**6)


def mismatch(sigma, a, R):
    """Slope at R minus the slope of the outer solution r - a (Numerov)."""
    n_steps = round((R - R_IN) / STEP)
    r = R_IN + STEP * np.arange(n_steps + 2)
    T = STEP**2 / 12 * well(r[:, None], np.atleast_1d(sigma))
    U = (2 + 10 * T) / (1 - T)
    older, before, here = 0.0, 0.0 * U[0], 1e-10 + 0.0 * U[0]
    for n in range(1, n_steps + 1):
        older, before, here = before, here, U[n] * here - before
    value = before / (1 - T[n_steps])
    slope = (here / (1 - T[-1]) - older / (1 - T[n_steps - 1])) / (2 * STEP)
    return slope - value / (R - a)


def tuned_roots(a, R):
    grid = np.linspace(8.3, 11.0, 271)
    f = mismatch(grid, a, R)
    hits = np.where(f[:-1] * f[1:] < 0)[0][::-1]
    return [brentq(lambda s: mismatch(s, a, R)[0], grid[k], grid[k + 1])
            for k in hits]


def radial_levels(sigma, R):
    """Levels that vanish at R_IN and have zero slope at R."""
    L = R - R_IN
    N = int(4.5 * L)
    half = np.arange(N) + 0.5
    sine = np.sqrt(2 / N) * np.sin(np.pi * np.outer(half, half) / N)
    H = (sine * (half * np.pi / L)**2) @ sine
    H += np.diag(well(R_IN + L * half / N, sigma))
    e, v = eigh(H, subset_by_index=[0, round(0.4 * R) - 1])
    edge = np.sqrt(2 / L) * ((-1.0)**np.arange(N) @ (sine @ v))
    return e * UNIT, v, edge


def pick(levels, index):
    return levels[0][index], levels[1][:, index], levels[2][index]


def build(R, choice):
    sigma_t = tuned_roots(A_TRIPLET, R)[choice]
    sigma_s = [s for s in tuned_roots(A_SINGLET, R) if s < sigma_t][0]
    return (sigma_s, sigma_t, radial_levels(sigma_s, R),
            radial_levels(sigma_t, R))


# ---------- ABM ----------
def abm_matrix(B, S, T):
    h = pair_spin(B)
    ss = np.kron(np.diag(S[0]), np.eye(2)) + np.kron(np.eye(len(S[0])),
                                                     h[:2, :2])
    tt = np.kron(np.diag(T[0]), np.eye(3)) + np.kron(np.eye(len(T[0])),
                                                     h[2:, 2:])
    st = np.kron(S[1].T @ T[1], h[:2, 2:])
    return np.block([[ss, st], [st.T, tt]])


def crossing(S, T, index):
    """Highest field at which level `index` rises through threshold."""
    def gap(B):
        return np.linalg.eigvalsh(abm_matrix(B, S, T))[index] - threshold(B)
    fields = np.arange(300.0, 1501.0, 50.0)
    g = np.array([gap(B) for B in fields])
    ups = np.where((g[:-1] < 0) & (g[1:] >= 0))[0]
    if len(ups) == 0:
        return float('nan')
    return brentq(gap, fields[ups[-1]], fields[ups[-1] + 1], xtol=1e-6)


def abm_scattering_length(B, S, T, R):
    e, v = np.linalg.eigh(abm_matrix(B, S, T))
    open_spin = np.linalg.eigh(pair_spin(B))[1][:, 0]
    edge = np.concatenate([np.kron(S[2], open_spin[:2]),
                           np.kron(T[2], open_spin[2:])]) @ v
    return R - np.sum(edge**2 / ((e - threshold(B)) / UNIT))


# ---------- independent road: coupled channels ----------
def open_log_slope(B, sigma_s, sigma_t, R):
    n_steps = round((R - R_IN) / STEP)
    r = R_IN + STEP * np.arange(n_steps + 2)
    h = pair_spin(B)
    e_thr = threshold(B)
    one = np.eye(5)
    W = np.zeros((len(r), 5, 5)) + (h - e_thr * one) / UNIT
    for c in range(5):
        W[:, c, c] += well(r, sigma_s if c < 2 else sigma_t)
    T = STEP**2 / 12 * W
    G = np.linalg.inv(one - T)
    U = 12 * G - 10 * one
    ratio = U[1]
    for n in range(2, n_steps + 1):
        previous = ratio
        ratio = U[n] - np.linalg.inv(ratio)
    Y = (G[n_steps + 1] @ ratio - G[n_steps - 1] @ np.linalg.inv(previous))
    Y = Y @ (one - T[n_steps]) / (2 * STEP)
    e, channel = np.linalg.eigh(h)
    Y = channel.T @ Y @ channel
    decay = np.diag(np.sqrt((e[1:] - e_thr) / UNIT))
    return Y[0, 0] - Y[0, 1:] @ np.linalg.solve(Y[1:, 1:] + decay, Y[1:, 0])


# ---------- main case ----------
R = 150.0
sig_s, sig_t, S, T = build(R, 0)
last_s = int(np.sum(S[0] < 0)) - 1      # last singlet bound level
virt_t = int(np.sum(T[0] < 0))          # virtual triplet level
deep = 2 * last_s + 3 * virt_t          # spin states of deeper levels
overlap2 = float(S[1][:, last_s] @ T[1][:, virt_t])**2
overlap2_deep = float(S[1][:, last_s] @ T[1][:, virt_t - 1])**2

print(f"A = {A_HF} MHz, nuclear g = {G_NUC}, mass = {MASS_U} u")
print(f"C6 = {C6} hartree bohr^6, a_S = {A_SINGLET}, a_T = {A_TRIPLET} bohr")
print(f"Energy unit hbar^2/(m bohr^2)/h = {UNIT:.1f} MHz")
print(f"Inner wall {R_IN} bohr, cutoff R = {R} bohr")
print(f"Tuned sigma: singlet {sig_s:.5f}, triplet {sig_t:.5f} bohr")
print(f"Bound levels in wells: singlet {last_s + 1}, triplet {virt_t}")
print(f"Last singlet bound level: {S[0][last_s]:.2f} MHz")
print(f"Last true triplet bound level: {T[0][virt_t - 1]:.1f} MHz")
print(f"Virtual triplet level (zero slope at R): {T[0][virt_t]:.3f} MHz")
print(f"Next triplet box level: {T[0][virt_t + 1]:.1f} MHz")
print(f"Next singlet box level: {S[0][last_s + 1]:.1f} MHz")
print(f"Squared overlap singlet bound / virtual triplet: {overlap2:.4f}")
print(f"Squared overlap singlet bound / triplet bound: {overlap2_deep:.4f}")

one_s = pick(S, slice(last_s, last_s + 1))
one_bound_t = pick(T, slice(virt_t - 1, virt_t))
naive = [crossing(one_s, one_bound_t, k) for k in (3, 4)]
print(f"ABM with true triplet bound level: {naive[0]:.2f}, "
      f"{naive[1]:.2f} G")
for count in (1, 2, 3, 5, 10, 20):
    b = crossing(pick(S, slice(last_s, last_s + count)),
                 pick(T, slice(virt_t, virt_t + count)), 0)
    print(f"ABM, {count} singlet + {count} triplet levels from threshold up: "
          f"{b:.2f} G")
b_one_singlet = crossing(one_s, T, 3 * virt_t)
print(f"ABM, 1 singlet bound + all triplet levels: {b_one_singlet:.2f} G")
keep = np.delete(np.arange(len(T[0])), virt_t)
b_no_virtual = crossing(S, pick(T, keep), deep)
print(f"ABM, all levels but the virtual triplet: {b_no_virtual:.2f} G")
b_broad = crossing(S, T, deep)
b_narrow = crossing(S, T, deep + 1)
print(f"ABM, all {len(S[0])} + {len(T[0])} levels, broad resonance: "
      f"{b_broad:.2f} G = {b_broad / 10:.3f} mT")
print(f"ABM, all levels, narrow resonance: {b_narrow:.3f} G")
pair_levels = np.linalg.eigvalsh(pair_spin(b_narrow))
kappa = np.sqrt((pair_levels[1] - pair_levels[0]) / UNIT)
print(f"Lowest closed channel there: kappa = {kappa:.4f} per bohr, "
      f"exp(-2 kappa R) = {np.exp(-2 * kappa * R):.1e}")


def slope_at(B):
    return open_log_slope(B, sig_s, sig_t, R)


def cc_length(B):
    return R - 1 / slope_at(B)


cc_broad = brentq(slope_at, b_broad - 30, b_broad + 30, xtol=1e-5)
print(f"Coupled channels, broad resonance: {cc_broad:.2f} G")
assert abs(cc_broad - b_broad) < 0.5
assert max(naive) < cc_broad - 150
assert b_no_virtual < cc_broad - 150

# A resonance outside the window would put the maximum at its edge and fail
near = b_narrow + np.arange(-15, 16) * 0.01
a_near = np.array([cc_length(B) for B in near])
cc_narrow = near[np.argmax(abs(a_near))]
print(f"Coupled channels, narrow resonance (0.01 G grid): {cc_narrow:.2f} G")
assert abs(cc_narrow - b_narrow) < 0.1

if cc_length(b_narrow - 1) > 0:
    bracket = (b_narrow - 80, b_narrow - 1)
else:
    bracket = (b_narrow + 1, b_narrow + 80)
cc_zero = brentq(cc_length, *bracket, xtol=1e-5)
print(f"Coupled channels, zero of scattering length: {cc_zero:.2f} G")
print(f"Width, resonance minus zero: {cc_broad - cc_zero:.1f} G")

for B in (650.0, 750.0, 850.0, 1000.0, 1200.0):
    a_abm = abm_scattering_length(B, S, T, R)
    a_cc = cc_length(B)
    print(f"a at {B:.0f} G: ABM {a_abm:.1f}, coupled channels {a_cc:.1f} bohr")
    # 1 bohr allows for the omitted high levels in the sum at the edge
    assert abs(a_abm - a_cc) < 1.0 + 0.01 * abs(a_cc)

# ---------- dependence on the model's short and long range ----------
for label, radius, choice, limit in (("deeper wells", 150.0, 1, 0.05),
                                     ("cutoff 200 bohr", 200.0, 0, 0.02)):
    _, _, S2, T2 = build(radius, choice)
    n_s, n_t = int(np.sum(S2[0] < 0)), int(np.sum(T2[0] < 0))
    b2 = crossing(S2, T2, 2 * (n_s - 1) + 3 * n_t)
    print(f"Variant, {label}: {n_s} singlet, {n_t} triplet bound levels, "
          f"last singlet {S2[0][n_s - 1]:.2f} MHz, resonance {b2:.2f} G")
    assert abs(b2 / b_broad - 1) < limit

print("all good")
```

Printed output:

```
A = 152.14 MHz, nuclear g = 0.822, mass = 6.01512 u
C6 = 1393.0 hartree bohr^6, a_S = 45.2, a_T = -2140.0 bohr
Energy unit hbar^2/(m bohr^2)/h = 600068.2 MHz
Inner wall 7.5 bohr, cutoff R = 150.0 bohr
Tuned sigma: singlet 10.24748, triplet 10.63996 bohr
Bound levels in wells: singlet 5, triplet 4
Last singlet bound level: -1654.19 MHz
Last true triplet bound level: -23807.3 MHz
Virtual triplet level (zero slope at R): 2.524 MHz
Next triplet box level: 493.6 MHz
Next singlet box level: 134.7 MHz
Squared overlap singlet bound / virtual triplet: 0.1995
Squared overlap singlet bound / triplet bound: 0.1225
ABM with true triplet bound level: 557.69, 557.63 G
ABM, 1 singlet + 1 triplet levels from threshold up: 668.78 G
ABM, 2 singlet + 2 triplet levels from threshold up: 825.56 G
ABM, 3 singlet + 3 triplet levels from threshold up: 843.86 G
ABM, 5 singlet + 5 triplet levels from threshold up: 847.87 G
ABM, 10 singlet + 10 triplet levels from threshold up: 848.38 G
ABM, 20 singlet + 20 triplet levels from threshold up: 848.41 G
ABM, 1 singlet bound + all triplet levels: 675.40 G
ABM, all levels but the virtual triplet: 563.90 G
ABM, all 60 + 60 levels, broad resonance: 848.28 G = 84.828 mT
ABM, all levels, narrow resonance: 559.386 G
Lowest closed channel there: kappa = 0.0501 per bohr, exp(-2 kappa R) = 3.0e-07
Coupled channels, broad resonance: 848.29 G
Coupled channels, narrow resonance (0.01 G grid): 559.38 G
Coupled channels, zero of scattering length: 543.71 G
Width, resonance minus zero: 304.6 G
a at 650 G: ABM 651.5, coupled channels 651.1 bohr
a at 750 G: ABM 2749.1, coupled channels 2748.5 bohr
a at 850 G: ABM -247583.5, coupled channels -248714.6 bohr
a at 1000 G: ABM -4459.9, coupled channels -4460.8 bohr
a at 1200 G: ABM -2947.0, coupled channels -2947.7 bohr
Variant, deeper wells: 6 singlet, 5 triplet bound levels, last singlet -1654.78 MHz, resonance 848.30 G
Variant, cutoff 200 bohr: 5 singlet, 4 triplet bound levels, last singlet -1607.97 MHz, resonance 833.16 G
all good
```
